# Valence-Band Splitting in CuPt-Ordered Alloys: The Two-Thirds Rule and Its Range: a program that tests the result

```python
# Result under test: for p-like valence states with spin-orbit splitting so and
# a trigonal crystal field cf (X',Y' above Z' by cf, Z' along the ordering axis),
#   E12 = [so + cf - sqrt((so + cf)^2 - (8/3) so cf)] / 2  ->  (2/3) cf
# when |cf| << so. E12 = energy of the |J.n|=3/2 band minus that of the upper
# |J.n|=1/2 band. Energies are electron energies in meV, lengths in nm.
# The 6x6 matrix is built in cubic axes and diagonalised numerically; the
# closed formulas are compared with its eigenvalues and eigenvectors.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation

axis = np.array([-1.0, 1.0, 1.0]) / np.sqrt(3.0)
projector = np.outer(axis, axis)
one2, one3 = np.eye(2), np.eye(3)

levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k] = 1.0
    levi[i, k, j] = -1.0
L = -1j * levi
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_dot_sigma = sum(np.kron(L[i], sigma[i]) for i in range(3))
L_axis = np.einsum('i,ijk->jk', axis, L)
sigma_axis = np.einsum('i,ijk->jk', axis, sigma)
LS_axis = np.kron(L_axis, sigma_axis)
J_axis = np.kron(L_axis, one2) + 0.5 * np.kron(one3, sigma_axis)
Z_weight = np.kron(projector, one2)


def hamiltonian(so, cf, orbital=None, anisotropy=0.0):
    """anisotropy = fraction by which transverse spin-orbit coupling is weaker"""
    h = so / 3 * ((1 - anisotropy) * L_dot_sigma + anisotropy * LS_axis)
    h = h + cf * np.kron(one3 / 3 - projector, one2)
    if orbital is not None:
        h = h + np.kron(orbital, one2)
    return h


def levels(h):
    """three doubly degenerate levels, highest first"""
    e = np.linalg.eigvalsh(h)[::-1]
    assert np.allclose(e[0::2], e[1::2], rtol=0, atol=1e-9 * np.ptp(e))
    return e[0::2]


def top_gap(h):
    e = levels(h)
    return e[0] - e[1]


def gap_formula(so, cf):
    return 0.5 * (so + cf - np.sqrt((so + cf)**2 - 8 * so * cf / 3))


def weight_formula(so, cf):
    root = np.sqrt(so**2 + cf**2 - 2 * so * cf / 3)
    return 0.5 * (1 - (cf - so / 3) / root)


def cf_from_gap(so, gap):
    return gap * (so - gap) / (2 * so / 3 - gap)


# Threefold symmetry leaves a single crystal-field parameter
rng = np.random.default_rng(3)
for trial in range(5):
    m = rng.normal(size=(3, 3))
    m = m + m.T
    turns = [Rotation.from_rotvec(axis * 2 * np.pi * q / 3).as_matrix()
             for q in range(3)]
    averaged = sum(r @ m @ r.T for r in turns) / 3
    along = axis @ m @ axis
    across = (np.trace(m) - along) / 2
    assert np.allclose(averaged, across * one3 + (along - across) * projector)

# Spin-orbit coupling alone: quartet above doublet, distance so
assert np.allclose(np.linalg.eigvalsh(hamiltonian(1.0, 0.0)),
                   [-2/3, -2/3, 1/3, 1/3, 1/3, 1/3])

# Closed formulas against diagonalisation, both signs and all strengths
for x in [-3.0, -0.5, -0.2, -0.01, 0.01, 0.2, 0.7, 1.0, 1.6, 10.0]:
    h = hamiltonian(1.0, x)
    root = np.sqrt(1 + x * x - 2 * x / 3)
    predicted = [(1 + x) / 3, -(1 + x) / 6 + root / 2, -(1 + x) / 6 - root / 2]
    assert np.allclose(levels(h), sorted(predicted, reverse=True), atol=1e-12)
    assert abs(top_gap(h) - abs(gap_formula(1.0, x))) < 1e-12 or x < -1
    if x > 0:
        e, v = np.linalg.eigh(h)
        top, second = v[:, 4:6], v[:, 2:4]
        j2 = J_axis @ J_axis
        assert abs(np.trace(top.conj().T @ j2 @ top).real / 2 - 9/4) < 1e-10
        assert abs(np.trace(second.conj().T @ j2 @ second).real / 2 - 1/4) < 1e-10
        w_top = np.trace(top.conj().T @ Z_weight @ top).real / 2
        w_second = np.trace(second.conj().T @ Z_weight @ second).real / 2
        assert abs(w_top) < 1e-10
        assert abs(w_second - weight_formula(1.0, x)) < 1e-10
        step = 1e-4 * x
        slope = (top_gap(hamiltonian(1.0, x + step))
                 - top_gap(hamiltonian(1.0, x - step))) / (2 * step)
        assert abs(slope - w_second) < 1e-6
        assert abs(cf_from_gap(1.0, top_gap(h)) - x) < 1e-9 * max(1, x * x)
        assert top_gap(h) < 2 * x / 3
        assert abs(top_gap(h) - top_gap(hamiltonian(x, 1.0))) < 1e-11

# Small-field limit, first correction, and saturation at large field
for x in [1e-3, -1e-3]:
    gap = np.sign(x) * top_gap(hamiltonian(1.0, x))
    assert abs(gap / x - 2/3) < 3e-4
    assert abs((gap - 2 * x / 3) / x**2 + 2/9) < 2e-4
assert abs(top_gap(hamiltonian(1.0, 1e4)) - 2/3) < 1e-4

# Worked example: partly ordered GaInP, rough round parameters
so, cf, cf_strong = 100.0, 20.0, 160.0
h0 = hamiltonian(so, cf)
e1, e2, e3 = levels(h0)
gap = e1 - e2
rule = 2 * cf / 3
corrected = rule - 2 * cf**2 / (9 * so)
assert abs(corrected - gap) < 0.1 * abs(rule - gap)
vec = np.linalg.eigh(h0)[1][:, 2:4]
weight = np.trace(vec.conj().T @ Z_weight @ vec).real / 2
x_ten = brentq(lambda x: (2*x/3) / top_gap(hamiltonian(1.0, x)) - 1.1, 0.01, 1)
gap_strong = top_gap(hamiltonian(so, cf_strong))
gap_negative = top_gap(hamiltonian(so, -cf))

# Misfit strain on a (001) substrate: tetragonal field on the p orbitals
b_def, c_ratio, misfit = -1800.0, 0.5, 1.0e-3   # meV, C12/C11, in-plane strain


def strain_field(exx):
    ezz = -2 * c_ratio * exx
    return -b_def * (ezz - exx) * np.diag([1.0, 1.0, -2.0])


strain_only = 2 * abs(b_def) * (1 + 2 * c_ratio) * misfit
huge = 1e5   # spin-orbit splitting so large that only leading order survives
assert abs(top_gap(hamiltonian(huge, 0, strain_field(misfit)))
           / strain_only - 1) < 1e-3
assert abs(top_gap(hamiltonian(huge, cf, strain_field(misfit)))
           / np.hypot(rule, strain_only) - 1) < 1e-3
gap_tension = top_gap(hamiltonian(so, cf, strain_field(misfit)))
gap_compression = top_gap(hamiltonian(so, cf, strain_field(-misfit)))

# Anisotropic spin-orbit coupling
aniso = 0.05
small = 1e-4
assert abs(top_gap(hamiltonian(1.0, 0.0, None, small)) / small - 4/9) < 1e-3
gap_aniso = top_gap(hamiltonian(so, cf, None, aniso))

# Finite wave vector, Luttinger terms in the p-orbital basis
g1, g2, g3 = 4.6, 1.0, 1.7
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18   # meV nm^2


def k_field(kvec):
    k2 = kvec @ kvec
    m = 6 * g3 * np.outer(kvec, kvec)
    for q in range(3):
        m[q, q] = (g1 + 4*g2) * kvec[q]**2 + (g1 - 2*g2) * (k2 - kvec[q]**2)
    return -kinetic * m


k_size = 0.1
across_axis = np.array([1.0, 1.0, 0.0]) / np.sqrt(2.0)
h_along = hamiltonian(so, cf, k_field(k_size * axis))
gap_along = top_gap(h_along)
gap_across = top_gap(hamiltonian(so, cf, k_field(k_size * across_axis)))
extra_cf = 6 * g3 * kinetic * k_size**2
assert abs(gap_along - gap_formula(so, cf + extra_cf)) < 1e-9
assert abs(e1 - levels(h_along)[0] - (g1 - 2*g3) * kinetic * k_size**2) < 1e-9
k_equal = np.sqrt(cf / (6 * g3 * kinetic))

print("EXAMPLE: partly ordered GaInP, rough parameters")
print(f"spin-orbit splitting so = {so:.1f} meV")
print(f"crystal-field splitting cf = {cf:.1f} meV, cf/so = {cf/so:.2f}")
print(f"E1 = {e1:.3f} meV")
print(f"E2 = {e2:.3f} meV")
print(f"E3 = {e3:.3f} meV")
print(f"E12 from diagonalisation = {gap:.3f} meV")
print(f"E13 from diagonalisation = {e1-e3:.3f} meV")
print(f"two-thirds rule = {rule:.3f} meV")
print(f"rule above true E12 by {100*(rule/gap-1):.2f} %")
print(f"rule with first correction = {corrected:.3f} meV")
print(f"Z' weight of band 2 = {weight:.4f} (limit {2/3:.4f})")
print(f"cf inferred from E12 by the rule = {1.5*gap:.2f} meV")
print(f"cf inferred by full inversion = {cf_from_gap(so, gap):.2f} meV")
print(f"separation for cf = {-cf:.1f} meV: {gap_negative:.3f} meV")
print("TABLE: cf/so, E12/so, rule/so, rule excess in %")
for x in [0.01, 0.05, 0.1, 0.2, 0.5, 1.0]:
    g = top_gap(hamiltonian(1.0, x))
    print(f"{x:.2f}  {g:.5f}  {2*x/3:.5f}  {100*(2*x/3/g-1):.2f}")
print(f"rule is 10 % too high at cf/so = {x_ten:.4f}")
print("STRONG ORDERING, rough parameter")
print(f"cf = {cf_strong:.1f} meV: E12 = {gap_strong:.2f} meV")
print(f"two-thirds rule there = {2*cf_strong/3:.2f} meV")
print(f"upper limit of E12, 2 so/3 = {2*so/3:.2f} meV")
print("NEGLECTED: misfit strain on (001)")
print(f"b = {b_def/1000:.1f} eV, C12/C11 = {c_ratio:.1f}")
print(f"in-plane strain size = {100*misfit:.2f} %")
print(f"leading strain splitting alone = {strain_only:.2f} meV")
print(f"quadrature sum with E12 = {np.hypot(gap, strain_only):.2f} meV")
print(f"full separation, tension = {gap_tension:.2f} meV")
print(f"full separation, compression = {gap_compression:.2f} meV")
print("NEGLECTED: spin-orbit anisotropy")
print(f"transverse coupling weaker by {100*aniso:.1f} %")
print(f"leading estimate of change = {4*aniso*so/9:.2f} meV")
print(f"separation = {gap_aniso:.2f} meV, change {gap_aniso-gap:.2f} meV")
print("NEGLECTED: finite wave vector")
print(f"Luttinger g1, g2, g3 = {g1:.1f}, {g2:.1f}, {g3:.1f}")
print(f"hbar^2/(2m) = {kinetic:.2f} meV nm^2, k = {k_size:.2f} 1/nm")
print(f"addition to cf for k along axis = {extra_cf:.2f} meV")
print(f"separation, k along axis = {gap_along:.2f} meV")
print(f"separation, k across axis = {gap_across:.2f} meV")
print(f"k along axis where addition equals cf = {k_equal:.3f} 1/nm")
print("TEMPERATURE: kT, exp(-E12/kT), k with band-1 energy kT on axis")
for temperature in [10.0, 300.0]:
    kT = const.k * temperature / const.e * 1e3
    k_thermal = np.sqrt(kT / ((g1 - 2*g3) * kinetic))
    print(f"{temperature:.0f} K: {kT:.3f} meV, {np.exp(-gap/kT):.2e}, "
          f"{k_thermal:.3f} 1/nm")
print("checks complete")
```

Output:

```
EXAMPLE: partly ordered GaInP, rough parameters
spin-orbit splitting so = 100.0 meV
crystal-field splitting cf = 20.0 meV, cf/so = 0.20
E1 = 40.000 meV
E2 = 27.610 meV
E3 = -67.610 meV
E12 from diagonalisation = 12.390 meV
E13 from diagonalisation = 107.610 meV
two-thirds rule = 13.333 meV
rule above true E12 by 7.61 %
rule with first correction = 12.444 meV
Z' weight of band 2 = 0.5700 (limit 0.6667)
cf inferred from E12 by the rule = 18.59 meV
cf inferred by full inversion = 20.00 meV
separation for cf = -20.0 meV: 14.160 meV
TABLE: cf/so, E12/so, rule/so, rule excess in %
0.01  0.00664  0.00667  0.34
0.05  0.03277  0.03333  1.72
0.10  0.06437  0.06667  3.56
0.20  0.12390  0.13333  7.61
0.50  0.27129  0.33333  22.87
1.00  0.42265  0.66667  57.74
rule is 10 % too high at cf/so = 0.2538
STRONG ORDERING, rough parameter
cf = 160.0 meV: E12 = 51.05 meV
two-thirds rule there = 106.67 meV
upper limit of E12, 2 so/3 = 66.67 meV
NEGLECTED: misfit strain on (001)
b = -1.8 eV, C12/C11 = 0.5
in-plane strain size = 0.10 %
leading strain splitting alone = 7.20 meV
quadrature sum with E12 = 14.33 meV
full separation, tension = 14.44 meV
full separation, compression = 14.19 meV
NEGLECTED: spin-orbit anisotropy
transverse coupling weaker by 5.0 %
leading estimate of change = 2.22 meV
separation = 14.72 meV, change 2.33 meV
NEGLECTED: finite wave vector
Luttinger g1, g2, g3 = 4.6, 1.0, 1.7
hbar^2/(2m) = 38.10 meV nm^2, k = 0.10 1/nm
addition to cf for k along axis = 3.89 meV
separation, k along axis = 14.57 meV
separation, k across axis = 11.50 meV
k along axis where addition equals cf = 0.227 1/nm
TEMPERATURE: kT, exp(-E12/kT), k with band-1 energy kT on axis
10 K: 0.862 meV, 5.69e-07, 0.137 1/nm
300 K: 25.852 meV, 6.19e-01, 0.752 1/nm
checks complete
```
